\section*{Wagner's boundary-layer criterion for the active-to-passive transition of silicon, part 2}

A flat silicon surface at temperature $T$ faces an inert carrier gas containing a little O$_2$. In active oxidation silicon leaves as SiO gas and the surface stays bare; in passive oxidation solid SiO$_2$ covers it. The quantity sought is $p_{\rm O}^*$, the value of the far O$_2$ pressure $p_{\rm O}$ at which a bare surface turns passive as $p_{\rm O}$ is slowly raised.

Subscripts O and S denote O$_2$ and SiO. $D$ is the diffusivity in the carrier, $\rho=D_{\rm S}/D_{\rm O}$, $x$ the distance along the surface from its leading edge, $y$ the distance into the gas, $p_{\rm w}$ the SiO pressure at the wall, and $c=p/RT$ the molar concentration, with $R$ the gas constant. The fluxes $J_{\rm O}$ (inward) and $J_{\rm S}$ (outward) are positive. A layer thickness $\delta$ is that of a still film passing the same wall flux for the same concentration difference.

The basic model assumes dilute species, reaction of every O$_2$ molecule reaching the wall, no SiO in the incoming gas, no reaction within the gas, and oxide nucleation without supersaturation.

The reaction
\begin{equation}
{\rm Si(s)}+{\rm SiO_2(s)}\rightleftharpoons 2\,{\rm SiO(g)} .
\label{eq:coexist}
\end{equation}
has $\Delta G=\Delta H-T\Delta S$ and equilibrium SiO pressure $p_{\rm eq}=(1\ \text{bar})\exp(-\Delta G/2RT)$. The oxygen balance
\begin{equation}
J_{\rm S}=2J_{\rm O} .
\label{eq:balance}
\end{equation}
gives
\begin{equation}
p_{\rm w}=2p_{\rm O}\,\frac{D_{\rm O}}{D_{\rm S}}\,\frac{\delta_{\rm S}}{\delta_{\rm O}} .
\label{eq:pw}
\end{equation}
Setting $p_{\rm w}=p_{\rm eq}$ gives
\begin{equation}
p_{\rm O}^*=\frac12\,\frac{D_{\rm S}}{D_{\rm O}}\,\frac{\delta_{\rm O}}{\delta_{\rm S}}\;p_{\rm eq} .
\label{eq:general}
\end{equation}
For $\delta\propto D^n$,
\begin{equation}
p_{\rm O}^*=\tfrac12\,\rho^{\,1-n}\,p_{\rm eq} .
\label{eq:n}
\end{equation}
Uniform shear gives $n=\tfrac13$. Plug flow at speed $U$ has $\delta=(\pi Dx/U)^{1/2}$, so $n=\tfrac12$, which is Wagner's result:
\begin{equation}
\boxed{\;p_{\rm O}^*=\frac12\left(\frac{D_{\rm S}}{D_{\rm O}}\right)^{1/2}p_{\rm eq}\;}
\label{eq:wagner}
\end{equation}

The example has argon at 760 Torr, $T=1400$ K, $\Delta H=680$ kJ/mol, $\Delta S=330$ J/(mol K), $D_{\rm O}=2.8$ cm$^2$/s, $\rho=0.64$, $U=100$ cm/s and $x=10$ cm. Then $p_{\rm eq}=0.0643$ Torr, $\delta_{\rm O}=0.938$ cm, $\delta_{\rm S}=0.750$ cm and
\begin{equation}
p_{\rm O}^*=\tfrac12\times0.80\times0.0643=0.0257\ \text{Torr}=3.43\ \text{Pa},
\label{eq:pstarnum}
\end{equation}
With a silicon molar volume of 12 cm$^3$, the surface recedes at the transition by
\begin{equation}
1.76\times10^{-9}\times12\ \text{cm/s}=12.7\ \text{nm/min} .
\label{eq:loss}
\end{equation}

\subsection{Temperature and the error of the free energy}

If $\Delta H$, $\Delta S$ and $\rho$ are constant, $\ln p_{\rm O}^*$ is linear in $1/T$ with slope $-\Delta H/2R$. With these three held fixed, the values are:
\begin{center}
\begin{tabular}{ccc}
$T$ (K) & $p_{\rm eq}$ (Torr) & $p_{\rm O}^*$ (Torr)\\
1300 & 0.0068 & 0.0027\\
1400 & 0.064 & 0.026\\
1500 & 0.45 & 0.18\\
1600 & 2.5 & 0.99
\end{tabular}
\end{center}
A given trace of oxygen can thus be passivating at one temperature and etching at a higher one. An oxygen pressure of 0.1 Torr lies above the transition at 1400 K and below it at 1500 K.

The exponential also magnifies errors in the thermochemical input. An error $\epsilon$ in $\Delta G$ multiplies $p_{\rm O}^*$ by $\exp(-\epsilon/2RT)$. If the true free energy at 1400 K is 10 kJ/mol lower than assumed, the transition pressure is higher by a factor 1.54, which makes it about 0.040 Torr.

\subsection{A real wall: the laminar flat plate}

Plug flow ignores the friction between gas and wall. The flat-plate boundary layer includes it. Let $\nu$ be the kinematic viscosity and $\eta=y(U/\nu x)^{1/2}$, a new use of this letter. The velocity components are
\begin{equation}
u=Uf'(\eta),\qquad
v=\tfrac12\left(\frac{\nu U}{x}\right)^{1/2}(\eta f'-f),
\label{eq:uv}
\end{equation}
with $f(0)=f'(0)=0$ and $f'(\infty)=1$. For a concentration $c=c_\infty\theta(\eta)$ the transport equation is $u\,\partial_xc+v\,\partial_yc=D\,\partial_y^2c$. With $\partial_xc=-c_\infty\eta\theta'/(2x)$ and $\partial_yc=c_\infty\theta'(U/\nu x)^{1/2}$, its left side is
\begin{equation}
\frac{Uc_\infty}{2x}\left[-\eta f'+(\eta f'-f)\right]\theta'
=-\frac{Uc_\infty}{2x}f\theta' ,
\label{eq:left}
\end{equation}
and its right side is $DUc_\infty\theta''/(\nu x)$. With the Schmidt number ${\rm Sc}=\nu/D$ this gives
\begin{equation}
\theta''=-\tfrac12\,{\rm Sc}\,f\,\theta',
\qquad
f'''=-\tfrac12ff'' .
\label{eq:blasius}
\end{equation}
The second equation is the momentum balance at uniform pressure. It has the same form because $u$ is carried and diffused as $c$ is, with $\nu$ in place of $D$. Dividing the first equation by $\theta'$ and the second by $f''$ shows that $\theta''/\theta'={\rm Sc}\,f'''/f''$. Integration gives $\theta'(\eta)=\theta'(0)\,[f''(\eta)/f''(0)]^{\rm Sc}$. Since $\theta$ rises from 0 to 1,
\begin{equation}
\theta'(0)\equiv g({\rm Sc})=\left\{\int_0^\infty\left[\frac{f''(\eta)}{f''(0)}\right]^{\rm Sc}d\eta\right\}^{-1} .
\label{eq:g}
\end{equation}
The wall flux is $Dc_\infty g\,(U/\nu x)^{1/2}$, so $\delta=(\nu x/U)^{1/2}/g({\rm Sc})$, and \eqref{eq:general} becomes
\begin{equation}
p_{\rm O}^*=\tfrac12\,\rho\,\frac{g({\rm Sc_S})}{g({\rm Sc_O})}\,p_{\rm eq} .
\label{eq:plate}
\end{equation}
For a rough $\nu=2.0$ cm$^2$/s the Schmidt numbers are 0.714 for O$_2$ and 1.116 for SiO. Numerical solution of \eqref{eq:blasius} and \eqref{eq:g} gives $p_{\rm O}^*=0.0241$ Torr, which is 6.4\% below the square-root result. Expressed through \eqref{eq:n}, this corresponds to $n=0.353$, close to the value $\tfrac13$ of uniform shear. For a laminar stream over a plate at Schmidt numbers near 1, as here, $n=\tfrac13$ is therefore a better simple choice than $n=\tfrac12$. The difference is small here because $\rho$ is not far from 1. The thicknesses themselves change much more. At $x=10$ cm they are $\delta_{\rm O}=1.52$ cm and $\delta_{\rm S}=1.30$ cm, and the loss at the transition falls from 12.7 to 7.3 nm/min.

\subsection{Smaller corrections}

\paragraph{Net molar flow.} Two moles of SiO leave for each mole of O$_2$ that arrives, so the gas drifts away from the wall. Let $c$ now be the total concentration, $X$ and $Y$ the mole fractions of O$_2$ and SiO, and $J$ the inward O$_2$ flux. The carrier has no net flux, and the total outward flux is $2J-J=J$. Each species is carried by this drift and also diffuses:
\begin{equation}
-J=XJ-cD_{\rm O}\frac{dX}{dy},
\qquad
2J=YJ-cD_{\rm S}\frac{dY}{dy} .
\label{eq:drift}
\end{equation}
Separating variables and integrating across films of thickness $\delta_{\rm O}$ and $\delta_{\rm S}$, with $Y=Y_{\rm eq}$ at the wall, gives
\begin{equation}
\frac{J\delta_{\rm O}}{cD_{\rm O}}=\ln(1+X^*),
\qquad
\frac{J\delta_{\rm S}}{cD_{\rm S}}=-\ln\!\left(1-\frac{Y_{\rm eq}}2\right) .
\label{eq:logs}
\end{equation}
Elimination of $J$, with $D_{\rm S}\delta_{\rm O}/(D_{\rm O}\delta_{\rm S})=\rho^{1/2}$, yields
\begin{equation}
X^*=\left(1-\frac{Y_{\rm eq}}2\right)^{-\sqrt\rho}-1
\simeq\frac{\sqrt\rho}{2}\,Y_{\rm eq}\left[1+\frac{1+\sqrt\rho}{4}\,Y_{\rm eq}\right] .
\label{eq:stefan}
\end{equation}
The leading term is Wagner's result. With $Y_{\rm eq}=0.0643/760$ the relative correction is about 0.004\%.

\paragraph{Finite uptake.} If a fraction $\alpha$ of the O$_2$ impacts leads to reaction, kinetic theory gives the flux $k\,p_{\rm O,w}/RT$, where $k=\alpha(RT/2\pi M_{\rm O})^{1/2}$, $M_{\rm O}$ is the molar mass and $p_{\rm O,w}$ is the O$_2$ pressure at the wall. The flux needed at the transition is still $D_{\rm O}p_{\rm O}^*/(\delta_{\rm O}RT)$, with $p_{\rm O}^*$ from \eqref{eq:wagner}. Equating the two gives $p_{\rm O,w}=p_{\rm O}^*D_{\rm O}/(\delta_{\rm O}k)$. The pressure difference across the layer must remain $p_{\rm O}^*$, so the bulk pressure at the transition becomes
\begin{equation}
p_{\rm O}^*\left(1+\frac{D_{\rm O}}{\delta_{\rm O}k}\right) .
\label{eq:uptake}
\end{equation}
For an assumed $\alpha=0.1$ the shift is 0.12\%. It varies as $1/\alpha$, so $\alpha$ would have to be near $10^{-3}$ for a shift of 10\% at $x=10$ cm. The shift also varies as $1/\delta_{\rm O}$ and is larger upstream. A finite rate of SiO release, which is not included here, acts in the opposite direction, because the surface then reaches $p_{\rm eq}$ before the gas next to it does. For the same coefficient 0.1 it would lower the transition pressure by about 0.12\%.

\paragraph{Axial diffusion and rarefaction.} Diffusion along the surface, compared with transport by the flow, is of order $D_{\rm O}/Ux=0.0028$. The mean free path is about 330 nm, or $3.5\times10^{-5}$ of the O$_2$ layer, so the gas is a continuum. In high vacuum there is no boundary layer, and \eqref{eq:wagner} does not apply.

\paragraph{SiO in the incoming gas.} If the stream already carries SiO at pressure $p_\infty$, the outward flux is driven by $p_{\rm w}-p_\infty$. The factor $p_{\rm eq}$ in \eqref{eq:wagner} is then replaced by $p_{\rm eq}-p_\infty$, and passivation comes earlier.

\subsection{Burning of SiO in the gas}

SiO moving outward meets O$_2$ moving inward, and the two may form SiO$_2$ smoke. To size this effect, take a film of one thickness $\delta$ for both species. Let SiO be consumed at the rate $kc_{\rm S}c_{\rm O}$, where $k$ is now a gas-phase rate coefficient, and O$_2$ at half that rate. The smoke is assumed to be carried away without settling on the surface. Then
\begin{equation}
D_{\rm S}\frac{d^2c_{\rm S}}{dy^2}=kc_{\rm S}c_{\rm O},
\qquad
D_{\rm O}\frac{d^2c_{\rm O}}{dy^2}=\tfrac12kc_{\rm S}c_{\rm O} .
\label{eq:burn}
\end{equation}
Define $\zeta=y/\delta$, $s=c_{\rm S}/c_{\rm eq}$ with $c_{\rm eq}=p_{\rm eq}/RT$, and $q=2D_{\rm O}c_{\rm O}/(D_{\rm S}c_{\rm eq})$. Both equations take the same form,
\begin{equation}
s''=q''={\rm Da}\,s\,q,
\qquad
{\rm Da}=\frac{k\delta^2c_{\rm eq}}{2D_{\rm O}} .
\label{eq:Da}
\end{equation}
At the transition $s(0)=1$. The other conditions are $q(0)=0$, $s(1)=0$ and, from the oxygen balance \eqref{eq:balance} at the wall, $s'(0)=-q'(0)$. Without burning, $s=1-\zeta$ and $q=\zeta$. The value $\Phi=q(1)$ is thus the factor by which burning changes the transition pressure of this film.

Since $(s-q)''=0$, the difference is linear: $s-q=1-(1+\Phi)\zeta$. Its slope at the wall is $2s'(0)$, so $s'(0)=-(1+\Phi)/2$. Integrating $s''$ twice gives $s(1)=s(0)+s'(0)+\int_0^1(1-\zeta)s''d\zeta$. With $s(1)=0$ this becomes
\begin{equation}
\Phi=1+2\,{\rm Da}\int_0^1(1-\zeta)\,s\,q\,d\zeta
\simeq1+\frac{\rm Da}{6} .
\label{eq:Phi}
\end{equation}
The last form inserts the unreacted profiles, for which the integral is $\int_0^1\zeta(1-\zeta)^2d\zeta=\tfrac1{12}$. The integrand is not negative, so in this model burning raises the transition pressure. It does so in two ways: for a given $p_{\rm O}$ less oxygen reaches the wall, and the SiO profile at the wall becomes steeper, as $s'(0)=-(1+\Phi)/2$ shows, so that SiO leaves faster. Numerical solution of \eqref{eq:Da} gives $\Phi=1.18$ for ${\rm Da}=1$ and $\Phi=3.16$ for ${\rm Da}=10$. These values belong to a film of fixed thickness. For a layer that develops along the surface they are only a rough guide, because the gas has passed through thinner layers upstream, where less SiO burns.

With $\delta=0.938$ cm and the other numbers of the example, ${\rm Da}=1$ requires a rate coefficient of $1.4\times10^{-14}$ cm$^3$/s per pair of molecules. A hard-sphere estimate of the collision rate coefficient, with a diameter of 0.36 nm, is $5.2\times10^{-10}$ cm$^3$/s. If the rate coefficient is the collision value times $\exp(-E/k_{\rm B}T)$, then ${\rm Da}=1$ corresponds to a barrier $E=1.27$ eV, and a lower barrier makes ${\rm Da}$ larger. The present model does not supply the barrier. The neglect of burning is therefore an assumption that the model cannot justify. At a place where the layer is thick and the surface upstream is still bare, \eqref{eq:pstarnum} may be an underestimate for this reason. Toward the leading edge $\delta$ and with it ${\rm Da}$ go to zero, so oxide can appear there first, at a pressure that burning hardly changes. Very close to the edge, however, the uptake correction \eqref{eq:uptake} grows as $1/\delta_{\rm O}$. For $\alpha=0.01$ it exceeds 10\% at $x=0.1$ cm. The first oxide is then expected near the edge rather than at it.

\subsection{Use for real furnaces}

A temperature of 1400 K, atmospheric argon and oxygen at the level of parts per million are realistic conditions for high-temperature annealing of silicon. The gas speed of 100 cm/s is high for a tube furnace. As long as diffusion along the surface stays negligible and the layers remain thin compared with the gas space, a lower speed leaves \eqref{eq:wagner} unchanged but reduces the loss \eqref{eq:loss} and thickens the layers, which gives burning more room. In a slow stream the layers can fill the tube. Oxygen is then used up along the surface while the SiO it has produced stays in the gas. If all the silicon upstream were bare, the other walls inert and diffusion along the tube negligible, the SiO pressure far downstream would tend to twice the O$_2$ pressure at the inlet, and it would reach $p_{\rm eq}$ at an inlet pressure of $\tfrac12p_{\rm eq}$. For $\rho<1$, however, the leading part of the surface turns passive at a lower oxygen pressure. It then consumes little oxygen and leaves it to the silicon behind, which can turn passive in its turn. Real gas does not slip along the wall. For a wide laminar stream with the inputs of the example this lowers the transition pressure by 6.4\%, and the shift vanishes as $\rho$ approaches 1. The O$_2$ layer, however, thickens to about 1.5 cm, which lowers the loss \eqref{eq:loss} by about 40\% and raises ${\rm Da}$, formed with this thickness, by a factor 2.6. Layers about 1 cm thick or more do not fit between closely stacked wafers, where the ratio of thicknesses depends on the geometry. A still film common to both species, $n=0$ in \eqref{eq:n}, would give $\tfrac12\times0.64\times0.0643=0.021$ Torr. These changes of the transition pressure are smaller than the factor 1.54 from 10 kJ/mol in the free energy. A reasonable reading of the example is a transition at a few hundredths of a Torr, provided that burning in the gas is weak and that oxide nucleates without a large supersaturation.

The criterion applies to silicon that starts bare. Once a closed oxide film covers the surface, silicon no longer touches the gas, and reaction \eqref{eq:coexist} no longer holds the SiO pressure at the outer face at $p_{\rm eq}$. The balance that led to \eqref{eq:general} then does not describe the surface, and lowering $p_{\rm O}$ slightly below $p_{\rm O}^*$ need not remove the film. Likewise, if nucleation of oxide on bare silicon requires $p_{\rm w}=Sp_{\rm eq}$ with $S>1$, the passive state sets in at $Sp_{\rm O}^*$, because $p_{\rm w}$ is proportional to $p_{\rm O}$ in \eqref{eq:pw}.

\section*{Computed results}
\begin{verbatim}
Temperature: 1400 K; total pressure: 760 Torr
Reaction enthalpy (rough): 680 kJ/mol
Reaction entropy (rough): 330 J/(mol K)
Reaction free energy: 218.0 kJ/mol
D_O2: 2.80 cm2/s; D_SiO: 1.792 cm2/s
D_SiO/D_O2: 0.64; square root: 0.80
Gas speed: 100 cm/s; distance: 10 cm
Equilibrium SiO pressure: 0.0643 Torr
Threshold O2 pressure: 0.0257 Torr
Threshold O2 pressure: 3.43 Pa
Threshold O2 fraction: 33.9 ppm
O2 layer thickness: 0.938 cm
SiO layer thickness: 0.750 cm
O2 flux at threshold: 8.797e-10 mol/(cm2 s)
SiO flux at threshold: 1.759e-09 mol/(cm2 s)
Silicon molar volume (rough): 12 cm3/mol
Silicon loss at threshold: 12.7 nm/min
Threshold/p_eq, plug flow, D ratio 0.64: marched 0.4002, formula 0.4000
Threshold/p_eq, shear flow, D ratio 0.64: marched 0.3713, formula 0.3713
Threshold/p_eq, plug flow, D ratio 0.25: marched 0.2501, formula 0.2500
Threshold/p_eq, shear flow, D ratio 0.25: marched 0.1984, formula 0.1984
At 1300 K: p_eq 6.801e-03 Torr, threshold 2.720e-03 Torr
At 1400 K: p_eq 6.432e-02 Torr, threshold 2.573e-02 Torr
At 1500 K: p_eq 4.508e-01 Torr, threshold 1.803e-01 Torr
At 1600 K: p_eq 2.477e+00 Torr, threshold 9.910e-01 Torr
Kinematic viscosity (rough): 2.0 cm2/s
Schmidt numbers: O2 0.714, SiO 1.116
Flat-plate threshold: 0.0241 Torr
Flat-plate thickness exponent n: 0.353
Flat-plate shift of threshold: -6.4 %
Net-flow shift of threshold: 0.0038 %
Assumed O2 uptake probability: 0.1
Finite-uptake shift of threshold: 0.124 %
Axial diffusion D/(U L): 0.0028
Mean free path: 331 nm; over layer: 3.5e-05
Smoke factor on threshold, Da = 1: 1.178
Smoke factor on threshold, Da = 10: 3.158
Rate coefficient for Da = 1: 1.43e-14 cm3/s
Collision rate coefficient: 5.15e-10 cm3/s
Barrier that gives Da = 1: 1.27 eV
Threshold factor if free energy is 10 kJ/mol lower: 1.54
\end{verbatim}
